# Curvature of a Misfitting Bilayer: From Sphere to Long Cylinder

Take a 5 nm InGaAs film under 10 nm of GaAs, with a misfit strain of 1.4 %. Released as a small piece, this bilayer bends into a shallow spherical cap whose radius tends to 804 nm as the piece shrinks and is within about 0.5 % of that value up to 100 nm across; in larger pieces stretching first flattens the cap. Released as a large sheet that rolls into a long tube, it has a radius of 612 nm. The layers, the misfit and the elastic constants are the same, yet the tube is more tightly curved by a factor of 1.312, which is one plus the Poisson ratio used for the sheet.

**The model and its energy**

Two bonded isotropic layers share Young modulus \(E\) and Poisson ratio \(\nu\). The bottom layer has thickness \(h_f\), the top layer \(h_s\), and \(h=h_f+h_s\). The stress-free state of the bottom layer is larger than that of the top layer by a strain \(\epsilon\) in every in-plane direction. Strains are small, the radius is much larger than \(h\), and no external load acts.

Let \(z\) be the height above the midplane, and count a curvature as positive when its centre lies on the \(+z\) side. In a sheet of curvature \(k\), a fibre at height \(z\) lies at radius \(1/k-z\), so its length relative to the midplane is \(1-kz\). With \(x\) and \(y\) along the principal directions, the elastic strains are

\[
e_i=e_{i0}-zk_i-\epsilon^*(z),\qquad i=x,y, \tag{1}
\]

where \(\epsilon^*=\epsilon\) in the bottom layer and zero in the top layer. Shear and twist are not driven by an equibiaxial misfit. They enter the energy only as positive squares and therefore vanish.

The faces are free and the sheet is thin, so \(\sigma_z=0\). Hooke's law is then \(Ee_x=\sigma_x-\nu\sigma_y\) and \(Ee_y=\sigma_y-\nu\sigma_x\), which gives \(\sigma_x=E(e_x+\nu e_y)/(1-\nu^2)\) and likewise for \(\sigma_y\). The energy density \((\sigma_xe_x+\sigma_ye_y)/2\) is

\[
u=\frac{E}{2(1-\nu^2)}\left(e_x^2+e_y^2+2\nu e_xe_y\right). \tag{2}
\]

Now insert (1) and integrate over \(z\). The terms quadratic in curvature contain \(\int z^2dz=h^3/12\). In the terms linear in curvature, the midplane strains drop out because \(\int z\,dz=0\); this is where equal elastic constants matter. The misfit remains. The centre of the bottom layer is at \(z=-h_s/2\), so

\[
\int z\,\epsilon^*dz=-\tfrac12\epsilon h_fh_s. \tag{3}
\]

The linear part of the bracket in (2) is \(2z\epsilon^*(1+\nu)(k_x+k_y)\). Multiplying by the prefactor and using (3) gives the energy per area

\[
U=\frac D2\left(k_x^2+k_y^2+2\nu k_xk_y\right)-M(k_x+k_y)+\text{const}, \tag{4}
\]

\[
D=\frac{Eh^3}{12(1-\nu^2)},\qquad M=\frac{E\epsilon h_fh_s}{2(1-\nu)}. \tag{5}
\]

The constant contains the midplane strains but no curvature.

**The two curvatures**

In a small piece both curvatures are free, and (4) is stationary when

\[
D(k_x+\nu k_y)=M,\qquad D(k_y+\nu k_x)=M. \tag{6}
\]

Subtracting gives \(D(1-\nu)(k_x-k_y)=0\), so the curvatures are equal and the shape is spherical. Their common value is \(k_s=M/[D(1+\nu)]\). From (5), \(M/D=6(1+\nu)\epsilon h_fh_s/h^3\), hence

\[
k_s=\frac{6\epsilon h_fh_s}{h^3}. \tag{7}
\]

In a long cylinder with its axis along \(y\), \(k_y=0\) and only \(k_x\) can adjust. The first condition in (6) becomes \(Dk_x=M\), so

\[
k_c=\frac MD=(1+\nu)k_s. \tag{8}
\]

This is the stated result. On the sphere, bending about one direction produces, through the Poisson effect, a moment \(\nu Dk_y\) that uses up part of the misfit moment in the other. The cylinder has no second curvature, so the whole of \(M\) is balanced by \(Dk_x\). Whether the tube is free to change length does not matter, because the axial midplane strain is absent from the curvature terms of (4).

Equation (8) is not limited to small rotations. A cylinder can be formed from a flat sheet without stretching its midplane, so (4) holds with the true curvature as long as \(hk_c\ll1\) and the windings do not press on one another.

**Why a large sheet gives up the sphere**

Substituting the two solutions into (4), the energy released by bending from the flat state is

\[
\Delta U_s=Mk_s,\qquad \Delta U_c=\tfrac12Mk_c,\qquad
\frac{\Delta U_c}{\Delta U_s}=\frac{1+\nu}{2}. \tag{9}
\]

For \(\nu<1\) bending alone favours the sphere. What (4) omits is the stretching needed to give a flat sheet two nonzero curvatures. A strip shows how this cost grows with size.

Let the strip have length \(L\) along \(y\) and be wide along \(x\), with uniform curvature \(k_x=k\). Let \(w(y)\) be its displacement toward the centre of curvature, with \(|kw|\ll1\) and small slopes, so that \(k_y=w''\). A circle of radius \(1/k-w\) is shorter than one of radius \(1/k\) by the relative amount \(kw\), so the hoop strain varies as \(-kw\). A uniform hoop strain may be added; minimizing over it is the same as choosing the origin of \(w\) so that its mean is zero. The axial force vanishes at the free ends and hence, by equilibrium, everywhere. The stretching energy is therefore that of uniaxial stress, \(Eh(kw)^2/2\). With angle brackets for the mean over \(y\), the energy per area divided by \(D\) is

\[
\mathcal E=\frac{k^2}{2}-k_ck+\left\langle\tfrac12w''^2-mw''+2b^4w^2\right\rangle, \tag{10}
\]

\[
m=k_c-\nu k,\qquad b^4=\frac{3(1-\nu^2)k^2}{h^2}. \tag{11}
\]

Varying \(w\) and integrating by parts twice gives

\[
w''''+4b^4w=0,\qquad w''=m,\quad w'''=0\ \text{at the ends}. \tag{12}
\]

Choosing the variation proportional to \(w\) itself gives \(\langle w''^2+4b^4w^2\rangle=m\langle w''\rangle\), so the bracket in (10) equals \(-m\langle w''\rangle/2\) at its minimum.

The even solution is \(w=A\cosh by\cos by+B\sinh by\sin by\). Put \(v=bL/2\), \(P=\cosh v\sin v+\sinh v\cos v\) and \(Q=\sinh v\cos v-\cosh v\sin v\). At the end \(y=L/2\), \(w'''=2b^3(BQ-AP)=0\), so \(A=CQ\) and \(B=CP\). With \(t=2v=bL\), the other end values are

\[
w'=bC(P^2+Q^2)=bC(\cosh t-\cos t),
\]
\[
w''=2b^2C(P\cosh v\cos v-Q\sinh v\sin v)=b^2C(\sinh t+\sin t)=m. \tag{13}
\]

Since \(\langle w''\rangle=2w'(L/2)/L\), eliminating \(C\) gives

\[
\mathcal E=\frac{k^2}{2}-k_ck-\frac{m^2}{2}F(t),\qquad
F=\frac{2(\cosh t-\cos t)}{t(\sinh t+\sin t)}. \tag{14}
\]

**Short and long strips**

For small \(t\), expanding numerator and denominator gives \(F\simeq1-t^4/180\). With \(F=1\), stationarity reads \(k-k_c+\nu(k_c-\nu k)=0\), or \(k=k_c/(1+\nu)=k_s\), the sphere. The next term adds \(m^2t^4/360\) to \(\mathcal E\), with \(t^4=3(1-\nu^2)k^2L^4/h^2\). At \(k=k_s\), \(m=k_s\), and the slope of this addition is \((1-\nu)(1-\nu^2)k_s^3L^4/(60h^2)\). Dividing by the second derivative \(1-\nu^2\) of the leading energy gives

\[
k\simeq k_s\left[1-\frac{(1-\nu)k_s^2L^4}{60h^2}\right]. \tag{15}
\]

The curvature thus first falls below the spherical value, because a smaller \(k\) reduces the stretching.

For large \(t\), \(F\simeq2/t\), and \(\mathcal E\simeq k^2/2-k_ck-m^2/(bL)\). Since \(b\propto\sqrt k\), stationarity gives

\[
k-k_c=-\frac{1}{bL}\left(2\nu m+\frac{m^2}{2k}\right). \tag{16}
\]

To first order the right side is evaluated at \(k=k_c\), where \(m=(1-\nu)k_c\):

\[
k\simeq k_c\left[1-\frac{(1-\nu)(1+3\nu)}{2bL}\right]. \tag{17}
\]

The cylinder is reached when \(L\gg1/b\), a length of order \(\sqrt{h/k_c}\). This is the meaning of "long".

The axial curvature survives only near the ends. At distance \(s\) from an end, the decaying solution of (12) is \(w=e^{-bs}(A_1\cos bs+B_1\sin bs)\). The condition \(w'''=0\) gives \(B_1=-A_1\), and \(w''=m\) then gives \(A_1=m/(2b^2)\). This is positive, so the ends curl inward, toward the tube axis.

A long strip has a second energy minimum, at small \(k\). There \(m\simeq k_c\), and (14) becomes

\[
\mathcal E\simeq-\frac{k_c^2}{2}-(1-\nu)k_ck+\frac{(1-\nu^2)k_c^2L^4k^2}{120h^2}. \tag{18}
\]

Its minimum is at \(k=60h^2/[(1+\nu)k_cL^4]\), which tends to zero, while \(w''\) tends to \(k_c\). This is the same cylinder turned through a right angle. Its energy lies below \(-k_c^2/2\) by an amount falling as \(L^{-4}\), whereas the tube with its axis along \(y\) gains \((1-\nu)^2k_c^2/(bL)\) from its ends. Once \(L\gg\sqrt{h/k_c}\), this model therefore favours the latter, but only because the strip has no edges in \(x\). In a sheet of finite width \(W\) the turned cylinder gains \((1-\nu)^2k_c^2/(bW)\) in the same way, so a free rectangular sheet prefers the tube whose axis lies along its shorter side. The comparison has a limited range: at the second minimum the slope at the ends is about \(k_cL/2\), so the small slopes assumed in (10) also require \(k_cL\ll1\). Both conditions can hold only if \(hk_c\) is very small, and (18) is not quantitative for the membrane below.

**The InGaAs/GaAs membrane**

The example has the (001) orientation, about 20 % indium in the film, and bending along a \(\langle100\rangle\) direction. Rough typical constants of GaAs are \(C_{11}=119\), \(C_{12}=54\) and \(C_{44}=59\) GPa, used here for both layers. Under uniaxial stress along \(\langle100\rangle\), the condition of zero lateral stress gives

\[
\nu=\frac{C_{12}}{C_{11}+C_{12}}=\frac{54}{173}=0.312,\qquad
E=C_{11}-2\nu C_{12}=85.3\ \text{GPa}. \tag{19}
\]

For stresses along the cubic axes Hooke's law has the form used before (2), so (8) applies to this bending direction although the crystal is not isotropic. Equation (7) gives

\[
k_s=\frac{6(0.014)(5)(10)}{15^3}\ \text{nm}^{-1}=1.244\ \mu\text{m}^{-1},
\]
\[
k_c=1.312\times1.244\ \mu\text{m}^{-1}=1.633\ \mu\text{m}^{-1}. \tag{20}
\]

The radii are 804 nm and 612 nm, and one full turn of the tube takes 3.85 μm of sheet. With \(M=43.4\) GPa nm² (1 GPa nm = 1 N/m), the released energies (9) are 0.0540 N/m for the sphere and 0.0354 N/m for the cylinder, a ratio of 0.656.

The end-layer length \(1/b\) at \(k=k_c\) is 74.7 nm. Minimizing (14) numerically, with \(k\) sought between \(0.7k_s\) and \(1.1k_c\), gives:

| \(L\) (nm) | \(k/k_s\) |
|---|---|
| 50 | 0.9995 |
| 150 | 0.966 |
| 300 | 0.884 |
| 600 | 1.187 |
| 1200 | 1.254 |
| 3000 | 1.290 |

The approach to \(1.312\) is not monotonic. The initial fall is the effect in (15), although that formula holds only for short strips: it gives 0.960 at 150 nm and fails by 300 nm. The slow final rise is the effect in (17). At \(L=3000\) nm the ends curl inward by 3.2 nm, small compared with the radius, as the strip model requires. For a tube 20 μm long, (17) puts the curvature 0.25 % below \(k_c\).

**Conditions on the result, and real membranes**

Equal Young moduli are sufficient but not necessary. Suppose \(\nu\) is common to both layers while \(E\) depends on \(z\). Every stiffness integral then multiplies the same quadratic form, that of (2). Minimizing over the midplane strains changes the values of \(D\) and \(M\) but leaves the form of (4), so \(k_c/k_s=1+\nu\) still holds, with an altered \(k_s\), whether or not the axial length is free. Unequal Poisson ratios generally spoil this. For \(\nu=0.1\) in a 5 nm bottom layer and 0.4 in a 10 nm top layer, both with \(E=100\) GPa, minimizing the layered energy numerically with the axial length free gives a ratio of 1.262, and the ratio now changes if that length is held fixed.

Cubic anisotropy matters more for the example. Setting \(\sigma_z=0\) gives the in-plane stiffnesses \(Q_{11}=C_{11}-C_{12}^2/C_{11}\) and \(Q_{12}=C_{12}-C_{12}^2/C_{11}\). The misfit moment is proportional to \(Q_{11}+Q_{12}\), and the bending stiffness of the cylinder to the stiffness \(Q'_{11}\) along the bending direction, so

\[
\frac{k_c}{k_s}=\frac{Q_{11}+Q_{12}}{Q'_{11}}. \tag{21}
\]

A strain \(e\) along \(\langle110\rangle\) has components \(e_x=e_y=e/2\) and engineering shear \(e\), so its energy gives \(Q'_{11}=(Q_{11}+Q_{12})/2+C_{44}\). The ratio is then 1.025 instead of 1.312. Such a tube releases 0.0277 N/m, less than the 0.0354 N/m for bending along \(\langle100\rangle\), which the model therefore prefers.

Real membranes of this kind depart from the model in other ways. The InGaAs film is somewhat softer than GaAs; with rough constants of 112, 52 and 56 GPa for it, the computed \(k_c\) falls by 1.1 % at fixed thicknesses and misfit. Surface stress can do more. If the bottom face carries an extra isotropic tension \(\tau\), its energy \(\tau(e_x+e_y)\) at \(z=-h/2\) replaces \(M\) by \(M-\tau h/2\). A difference of 0.5 N/m, an assumed rough size, lowers \(k_c\) by \(3.75/43.4=8.6\) %; the opposite sign would raise it equally. In this linear model both curvatures scale with \(M\), so their ratio is unchanged. The same is true if dislocations relax part of the misfit equally in all in-plane directions before release. An anisotropic surface stress, which reconstructed (001) faces can carry, is different: values of \(\pm0.5\) N/m along the two \(\langle110\rangle\) directions would turn the preferred bending direction about 9° away from \(\langle100\rangle\) and make the two curvatures of a small piece unequal, about \(0.91k_s\) and \(1.09k_s\). Finally, \(hk_c=2.4\) % and \(\epsilon=1.4\) % are the small parameters neglected. Exact cylindrical geometry with finite strain raises the radius by only about 0.4 %, while typical third-order elastic constants of GaAs shift it by about 1 %, so the third digit of 612 nm is not reliable.
